# Leakage Shot Noise and the Bandwidth for Detecting One Pumped Trap

Before looking for a single interface trap by charge pumping, one has to decide how long to average the substrate current. Too short an average buries the trap in leakage noise; too long a one wastes time and lets slow drift in. A first guide is the bandwidth at which the rms noise of the leakage equals the mean current of the trap. For a gate driven at 1 MHz and a leakage of 1 pA it is about 80 kHz. This is a limit set by leakage shot noise, and a real current amplifier may permit far less.

## The estimate by counting electrons

In each gate cycle the trap captures an electron in inversion and a hole in accumulation. The net result is one electron transferred per cycle, hence a current

$$I_s=qf=(1.602\times10^{-19}\ \mathrm{C})(10^6\ \mathrm{s^{-1}})=0.160\ \mathrm{pA}.$$

In the same cycle the leakage $I_L=1$ pA delivers on average

$$L=\frac{I_L}{qf}=\frac{1}{0.1602}=6.24$$

electrons. After $n$ cycles the trap has contributed $n$ electrons. The leakage has contributed $nL$ on average, with a random spread of $\sqrt{nL}$ if its electrons are independent. Signal and spread are equal when

$$n=\sqrt{nL}\quad\Longrightarrow\quad n^2=nL\quad\Longrightarrow\quad n=L=6.24 .$$

The averaging time is therefore $T=L/f=6.24\ \mu$s. A plain average over $T$ has a noise bandwidth $1/(2T)$, shown below, which gives 80 kHz.

## Controlled derivation

**Leakage noise.** Let the leakage electrons arrive independently at the mean rate $\lambda=I_L/q$. All currents are counted positive in the direction of the pumped current. The measured current is the sum of charge pulses passed through a linear filter with impulse response $h(t)$, normalized by $\int_0^\infty h\,dt=1$ so that a steady current is reproduced unchanged.

Divide the past into short intervals $ds$. The number of arrivals in one interval has variance $\lambda\,ds$, and an arrival of age $s$ adds $q\,h(s)$ to the output. Since different intervals are independent, their variances add:

$$\sigma^2=\lambda q^2\int_0^\infty h^2(s)\,ds=qI_L\int_0^\infty h^2(s)\,ds .$$

Let $H(\nu)$ be the Fourier transform of $h$, with $\nu$ the noise frequency, to be kept apart from the gate frequency $f$. Parseval's theorem, and the equality of $|H|^2$ at $\nu$ and $-\nu$ for a real $h$, give

$$\int_0^\infty h^2\,ds=\int_{-\infty}^{\infty}|H|^2\,d\nu=2\int_0^\infty|H|^2\,d\nu\equiv 2B .$$

This defines the one-sided noise-equivalent bandwidth $B$, with $H(0)=1$. Hence

$$\sigma^2=2qI_LB .$$

The factor 2 belongs to the one-sided convention. Two filters are needed here:

- For a plain average over $T$, $h=1/T$ during $T$, so $2B=T/T^2$ and $B=1/(2T)$.
- For a one-pole filter, $h=e^{-s/\tau}/\tau$, so $2B=\tau^{-2}(\tau/2)$ and $B=1/(4\tau)$. This $B$ is larger than the filter's half-power frequency $1/(2\pi\tau)$ by the factor $\pi/2$.

**Equality.** Setting the noise variance equal to the square of the signal,

$$2qI_LB^*=(qf)^2\quad\Longrightarrow\quad \boxed{B^*=\frac{qf^2}{2I_L}} .$$

One factor of $q$ has cancelled. With the numbers,

$$B^*=\frac{(1.602\times10^{-19})(10^{12})}{2\times10^{-12}}\ \mathrm{Hz}=80.1\ \mathrm{kHz}.$$

The square root of the shot noise density $2qI_L$ is 0.566 fA/$\sqrt{\mathrm{Hz}}$. The equivalent averaging time is $6.24\ \mu$s, or $\tau=3.12\ \mu$s for a one-pole filter. At fixed leakage $B^*$ grows as $f^2$, because the signal grows as $f$ and enters squared.

**When a mean current is a fair description.** Dividing by the gate frequency gives

$$\frac{B^*}{f}=\frac{qf}{2I_L}=\frac{1}{2L}.$$

For $L=6.24$ several cycles fit into the averaging time. If $I_L$ falls below $qf$, then $L<1$ and the equality would be reached in less than one cycle. The formula then no longer compares noise with an averaged current. Even in the present case, each pumped electron makes the one-pole output jump by $q/\tau=0.05$ pA, about a third of the mean signal. The equality refers to the mean.

**Whole cycles.** An average synchronized with the gate contains a whole number of cycles. The first number with $n\ge\sqrt{nL}$ is 7, so the shortest such average lasts $7\ \mu$s and has a bandwidth of 71 kHz.

Whole cycles also settle what happens when leakage flows during only part of the cycle. The arrival rate is then a periodic function $\lambda(t)$. Counts in separate short intervals are still independent Poisson numbers, and a sum of independent Poisson numbers is again a Poisson number. Over $n$ cycles the variance thus equals the mean, $\int\lambda\,dt$, and the cycle-averaged leakage takes the place of $I_L$. In a simulation with leakage confined to half of every cycle, the ratio of variance to mean over 7-cycle windows was 1.002.

## What a ratio of one is worth

Suppose that the mean leakage is known and that a trap is as likely to be present as absent. The natural threshold lies halfway between the two expected counts, a distance $n/2$ from each. For nearly Gaussian counts the probability of a wrong decision is

$$P_\mathrm{err}\simeq\Phi\!\left(-\frac{n/2}{\sqrt{nL}}\right),$$

where $\Phi$ is the cumulative normal distribution. At a ratio of one this is $\Phi(-1/2)$, about 31%. Summing the Poisson probabilities for 7 cycles gives 29.9%. The equality therefore marks the scale at which the trap begins to matter, and does not yet detect it.

The signal-to-noise ratio varies as $B^{-1/2}$. A ratio of 5 requires $B^*/25=3.2$ kHz, or 157 whole cycles, and the error falls to 0.6%.

If the mean leakage is not known, it can be measured in a reference window of equal length, with a gate waveform that leaves the leakage unchanged but does not pump the trap. Subtraction leaves the signal at $qf$ and adds two independent variances:

$$2(2qI_LB)=(qf)^2\quad\Longrightarrow\quad B=\frac{B^*}{2}=40\ \mathrm{kHz}$$

for each window. In the simulation the difference of adjacent windows had 1.998 times the variance expected of one window.

## Does the pump itself add noise?

A trap that transfers one electron in every cycle has no randomness in its count over whole cycles. Incomplete capture introduces some. Let $a$ be the probability that an empty trap captures an electron in its half-cycle, and $b$ the probability that a filled trap captures a hole in the half-cycle that follows.

Starting empty, the trap needs $G_1$ attempts to capture an electron and then $G_2$ attempts to capture a hole. The first hole attempt comes in the same cycle as the successful electron capture, so the interval between transfers is $G_1+G_2-1$ cycles. For independent attempts, $G_1$ has mean $1/a$ and variance $(1-a)/a^2$, and likewise for $G_2$ with $b$. The interval therefore has

$$\mu=\frac1a+\frac1b-1,\qquad s^2=\frac{1-a}{a^2}+\frac{1-b}{b^2}.$$

Over a long time, $N$ transfers take $N\mu$ cycles with a spread $\sqrt N\,s$. At a fixed number of cycles this spread appears as an uncertainty $\sqrt N\,s/\mu$ in the count. The ratio of count variance to mean count, the Fano factor, is thus $F=s^2/\mu^2$. Writing $x=1/a$ and $y=1/b$, both at least 1,

$$\mu^2-s^2=(x+y-1)^2-(x^2-x+y^2-y)=xy+(x-1)(y-1)>0,$$

so $F<1$. The pump's low-frequency noise density is $2qFI_p$, where the pumped current $I_p=qf/\mu$ cannot exceed $qf$. Relative to the leakage noise density $2qI_L$ it stays below $qf/I_L=0.16$.

For $a=0.9$ and $b=0.8$ the trap transfers 0.735 electron per cycle with $F=0.235$. The loss of signal matters more than the added noise: with leakage noise alone, the bandwidth falls by $0.735^2$ to about 43 kHz.

In the example capture is nearly complete. A cross section of $10^{-16}\ \mathrm{cm^2}$, a thermal speed of $10^7$ cm/s and a carrier density of $10^{17}\ \mathrm{cm^{-3}}$ give a capture rate of $10^8\ \mathrm{s^{-1}}$. Over half a cycle, $0.5\ \mu$s, the chance that an empty trap captures nothing is $e^{-50}\approx2\times10^{-22}$, provided that the density holds throughout. Thermal emission matters more. For a trap 0.3 eV above midgap, with an intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, the electron emission rate is about 1% of the capture rate. About 1% of such traps are therefore empty when inversion ends, and about 1% emit their electron back before a hole is captured. Emission during a 10 ns gate edge costs about another 1%, so roughly 3% of the signal is lost in all. A trap 0.3 eV below midgap loses the same share by hole emission. The loss rises steeply away from midgap: at 0.35 eV it is about 20%.

A defect that passes two electrons per cycle doubles the signal and raises the equality bandwidth fourfold, to 320 kHz. That corresponds to fewer than two cycles, close to where the mean-current description fails.

## Leakage in two directions

A meter shows the net leakage, while noise comes from every crossing. Consider independent electrons crossing one barrier at rates $r_+$ and $r_-$, with $r_-=r_+e^{-x}$ and $x=qV/kT$, as detailed balance requires for a bias $V$. The currents subtract and the variances add:

$$I_L=q(r_+-r_-),\qquad S=2q^2(r_++r_-).$$

Dividing the second by the first,

$$S=2qI_L\,\frac{1+e^{-x}}{1-e^{-x}}=2qI_L\coth\frac{qV}{2kT}.$$

At 300 K and 0.1 V the extra factor is 1.043, which lowers $B^*$ to about 77 kHz. In the opposite limit, $qV\ll kT$, the hyperbolic cotangent tends to $2kT/(qV)$ and

$$S\to 2qI_L\,\frac{2kT}{qV}=\frac{4kT}{R},\qquad R=\frac{V}{I_L}.$$

This is the thermal noise of the leakage resistance. It remains when the net current vanishes, so a small net leakage does not by itself ensure small noise.

If successive leakage events are correlated, for instance by passing through the same defect, the density becomes $2qF_LI_L$ at low frequency with a Fano factor $F_L$ of the leakage. If this density holds over all frequencies that the filter passes, the equality bandwidth is $B^*/F_L$. For a sharp cutoff this means up to $B^*/F_L$. The other filters need it well beyond, since with white noise a plain average takes 23% of its variance from frequencies above its $B$, and a one-pole filter 36%. Slow switching of the leakage can violate this condition, and the noise must then be integrated over its actual spectrum.

## The amplifier's share

A transimpedance amplifier adds the thermal noise $4kT/R_f$ of its feedback resistor. This equals the leakage shot noise when

$$\frac{4kT}{R_f}=2qI_L\quad\Longrightarrow\quad R_f=\frac{2kT}{qI_L}=51.7\ \mathrm{G\Omega}.$$

With $R_f=1\ \mathrm{G\Omega}$ the resistor's noise density is thus 51.7 times that of the leakage. Over 80 kHz it amounts to 1.15 pA rms, seven times the signal.

The amplifier also has an input voltage noise $e_n$. Across the input capacitance $C$ it drives a current $2\pi\nu Ce_n$, which grows with frequency. For a sharp cutoff at $B$,

$$\int_0^B(2\pi\nu Ce_n)^2d\nu=(2\pi Ce_n)^2\frac{B^3}{3}.$$

The factor 1/3 belongs to a sharp cutoff. Behind a one-pole filter the integral would keep growing until the amplifier's own response ended it. For $C=100$ pF and $e_n=5\ \mathrm{nV/\sqrt{Hz}}$ the result over 80 kHz is 41 pA, some 260 times the signal. Both 80 kHz figures presume a gain kept flat to that frequency. A plain stage with this $R_f$ and $C$ rolls off near $\sqrt{\mathrm{GBW}/(2\pi R_fC)}$, about 4 kHz for a gain-bandwidth product of 10 MHz, so reaching 80 kHz would need equalization. The usable bandwidth follows from

$$\left(2qI_L+\frac{4kT}{R_f}\right)B+(2\pi Ce_n)^2\frac{B^3}{3}=(qf)^2,$$

whose solution is $B=1.19$ kHz. The shot-noise limit is thus 67 times wider than this amplifier allows.

At a bandwidth of 1 Hz, shot noise alone would give a signal-to-noise ratio of 283, and the amplifier reduces it to 39. Neither figure includes low-frequency leakage noise. If that noise has the density $KI_L^2/\nu$ with $K=10^{-6}$, a round assumed value, it equals the shot noise at

$$\nu_c=\frac{KI_L}{2q}=3.1\ \mathrm{Hz}.$$

From 1 Hz to 80 kHz it contributes $I_L\sqrt{K\ln(B^*/1\,\mathrm{Hz})}=0.0034$ pA, which is negligible beside 0.16 pA. It matters for slow measurements, where longer averaging no longer brings the gain expected of white noise. With the noise of the 1 GΩ resistor included, the crossing moves from 3.1 Hz down to about 0.06 Hz.

## Comparison

**Simulation.** Six million leakage electrons with random arrival times were passed through a one-pole filter with $\tau=3.12\ \mu$s, and the output was sampled at intervals of $12\tau$. Its rms fluctuation was 0.1605 pA. Regular pump pulses through the same filter gave a mean of 0.1602 pA. The two agree within the sampling error of about 0.5%. The simulation contains neither amplifier noise nor gate displacement current.

**Displacement current.** The example gate measures 100 nm by 50 nm, on 2 nm of SiO$_2$. Its capacitance is 0.086 fF, so a swing of 1.6 V displaces at most $Q=862$ electron charges across the gate oxide at each edge, against one pumped electron per cycle. This bound puts the whole swing across the oxide; the part that falls across the silicon can lower $Q$ by a factor of two or more. It leaves out pad and wiring capacitance from gate to substrate, which can be far larger: a pad 50 μm square on 1 μm of oxide has 86 fF, a thousand times the gate capacitance, and the ripple below would grow in proportion. Successive edges have opposite signs, and for a fixed capacitance the sum over whole cycles is zero.

A one-pole filter does not cancel it so well. Let $y_0$ be the output just after a positive edge and $t_h=1/(2f)$ the half-period. The output decays to $y_0e^{-t_h/\tau}$, and the negative edge then takes it to $-y_0$:

$$y_0e^{-t_h/\tau}-\frac Q\tau=-y_0\quad\Longrightarrow\quad y_0=\frac{Q/\tau}{1+e^{-t_h/\tau}}.$$

Averaging the squared decay over a half-period gives

$$y_\mathrm{rms}^2=y_0^2\,\frac{\tau}{2t_h}\left(1-e^{-2t_h/\tau}\right),$$

or 22 pA rms for this largest $Q$, if all the displacement current passes through the measured contact. This is a regular ripple at the gate frequency and its harmonics, not random noise, but it can reach 138 times the signal. At bandwidths near 80 kHz, synchronized averaging over whole cycles is therefore needed in this example, or a much steeper filter.

**The real device.** These parameters describe a small silicon transistor with a thin oxide; the device and amplifier values are rough typical choices. One trap under this gate corresponds to $2\times10^{10}\ \mathrm{cm^{-2}}$, a plausible density for a good Si/SiO$_2$ interface. The leakage corresponds to $0.02\ \mathrm{A/cm^2}$. For comparison, a WKB estimate of direct tunnelling uses a 3.1 eV barrier, a mass of $0.4\,m_e$, an oxide voltage of 0.8 V and an attempt rate of $5\times10^{13}\ \mathrm{s^{-1}}$. Its exponent is 21.3, and with conduction for half the cycle the gate current is about 1 pA. This figure is uncertain by a factor of ten or more: a mass of $0.5\,m_e$ gives 0.08 pA, one of $0.3\,m_e$ gives 17 pA, and an oxide of 2.2 nm gives 0.1 pA. The 0.8 V is half the swing and leaves out the voltage across the silicon. If the same swing is to reach both accumulation and inversion, the oxide voltage is lower, and so is the tunnelling current. Only part of it reaches the substrate contact, because electrons that tunnel from the channel are supplied mainly by source and drain. The chosen 1 pA is therefore an assumed value, probably on the high side for gate tunnelling alone. At 0.8 V the oxide field would be 4 MV/cm, below the roughly 10 MV/cm at which good SiO$_2$ breaks down, which says nothing about its lifetime under long stress. The assumption of a noiseless amplifier fails badly in this example: the amplifier values above move the answer from 80 kHz to 1.2 kHz. A further assumption is that all channel electrons return to source and drain. If one per cycle recombines in the body instead, it gives the same mean current as the trap, and no choice of bandwidth separates the two.

For this device and amplifier, a filter with a sharp cutoff should thus start from the 1.2 kHz figure and be made narrower still for a reliable decision. A plain average over $1/(2B)$ does not give the same result: its response falls only as $1/\nu$ on average, while the current driven by $e_n$ rises as $\nu$, so noise up to the amplifier's own cutoff still contributes. The 80 kHz figure shows how much a better amplifier could gain before leakage takes over. The numerical output lists the values used.

## Calculated quantities

```
Gate frequency: 1 MHz
Leakage current: 1 pA
Temperature: 300 K
Pumped signal current: 0.1602 pA
Shot noise density, root: 0.5661 fA/sqrt(Hz)
Bandwidth at equality: 80.11 kHz
Boxcar averaging time at equality: 6.242 us
One-pole time constant at equality: 3.121 us
Leaked electrons per cycle = cycles at equality: 6.242
Leaked electrons in averaging time: 38.96
Simulated filtered leakage noise, rms: 0.1605 pA
Simulated filtered pump signal, mean: 0.1602 pA
First whole cycle count with signal >= noise: 7
Gated leakage, count variance/mean: 1.002
Reference subtraction, variance/mean: 1.998
Bandwidth with equal reference window: 40.05 kHz
Decision error at that first cycle count: 29.9 %
Bandwidth for signal/noise 5: 3.204 kHz
Cycles for signal/noise 5: 157
Decision error at signal/noise 5: 0.607 %
Bandwidth if two electrons pass per cycle: 320.4 kHz
Transfers per cycle for capture 0.9 and 0.8: 0.7347
Fano factor for capture 0.9 and 0.8: 0.2353
Pump noise bound/leakage noise, variance: 0.1602
Capture cross section: 1e-16 cm^2
Thermal speed: 1e+07 cm/s
Carrier density in each half-cycle: 1e+17 cm^-3
Missed capture probability per half-cycle: 1.9e-22
Intrinsic density, rough: 1e+10 cm^-3
Trap offset from midgap: 0.3 eV
Gate edge time: 10 ns
Emission loss bound during edge: 1.1 %
Reverse bias: 0.1 V
Opposing-flow noise factor: 1.043
Feedback resistance: 1 Gohm
Input capacitance: 100 pF
Amplifier voltage noise: 5 nV/sqrt(Hz)
Resistance with thermal noise = shot noise: 51.7 Gohm
Resistor noise at equality bandwidth: 1.152 pA
Voltage-induced noise at same bandwidth: 41.13 pA
Equality bandwidth with this amplifier: 1.191 kHz
Signal/noise at 1 Hz, shot noise only: 283
Signal/noise at 1 Hz, with amplifier: 38.99
Relative flicker coefficient K: 1e-06
Flicker corner: 3.1 Hz
Flicker noise, 1 Hz to equality bandwidth: 0.0034 pA
Gate area: 5000 nm^2; oxide: 2.0 nm
Gate swing: 1.6 V; oxide voltage: 0.8 V
Gate capacitance: 0.08633 fF
Displacement charge per edge: 862.1 electrons
One-pole displacement ripple, rms: 22.11 pA
Oxide field: 4 MV/cm
Barrier: 3.1 eV; mass: 0.4 m_e
Tunnelling attempt rate, rough: 5e+13 1/s
WKB tunnelling exponent: 21.28
Gate tunnelling current, rough: 1 pA
```
